# Critical field for channelled orbits in a weak one-dimensional lateral potential: a program that tests the result

```python
"""
Result under test: in V(x) = V0 cos(q x), q = 2 pi/a, with a perpendicular field B,
classical orbits of energy EF whose v_y never changes sign (channelled orbits)
exist only for B < B_star = Bc*sqrt(2/(1+sqrt(1-eps^2))), Bc = 2 pi V0/(a e vF).
Symbols: eps = V0/EF, beta = B/Bc, theta = q x, velocities in units of vF,
times in units of 1/(q vF), w = cyclotron frequency in that unit = beta*eps/2,
ql = q * mean free path, c = cyclotron frequency * scattering time = w*ql,
phi = direction of the velocity, measured from the x axis.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import j0


def speed(theta, eps):
    return np.sqrt(1 - eps * np.cos(theta))


def threshold_ratio(eps):
    return np.sqrt(2 / (1 + np.sqrt(1 - eps**2)))


def channelled_by_motion(eps, beta, theta, phi, periods=3, dt=0.25):
    """Integrate Newton's equations; True where v_y stays positive."""
    w = beta * eps / 2
    state = np.array([theta, speed(theta, eps) * np.cos(phi),
                      speed(theta, eps) * np.sin(phi)])
    alive = state[2] > 0

    def rate(s):
        return np.array([s[1], 0.5 * eps * np.sin(s[0]) - w * s[2], w * s[1]])

    for _ in range(int(periods * 2 * np.pi / w / dt)):
        k1 = rate(state)
        k2 = rate(state + 0.5 * dt * k1)
        k3 = rate(state + 0.5 * dt * k2)
        k4 = rate(state + dt * k3)
        state = state + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        alive &= state[2] > 0
        if not alive.any():
            break
    return alive


def threshold_by_motion(eps):
    """Every channelled orbit has turning points with v_x = 0: start there."""
    theta = np.linspace(0, 2 * np.pi, 601)
    phi = np.full_like(theta, np.pi / 2)
    low, high = 0.9, 1.2
    for _ in range(11):
        mid = 0.5 * (low + high)
        if channelled_by_motion(eps, mid, theta, phi).any():
            low = mid
        else:
            high = mid
    return 0.5 * (low + high)


def channel_edge(eps, beta, points=512):
    """Smallest v_y > 0 that is channelled, divided by the local speed."""
    w = beta * eps / 2
    reach = 0 if beta == 0 else (np.sqrt(1 + eps) - np.sqrt(1 - eps)) / w
    cells = int(np.ceil(reach / (2 * np.pi))) + 1
    theta = 2 * np.pi * np.arange(-cells * points, points) / points
    g = speed(theta, eps)
    edge = w * theta + np.minimum.accumulate(g - w * theta)
    return theta[-points:], np.clip(edge / g, -1, 1)[-points:]


def channel_share(eps, beta, points=2048):
    return np.mean(2 * np.arccos(channel_edge(eps, beta, points)[1]) / np.pi)


def kinetic(eps, beta, ql, n_max, k_max, keep=False):
    """Boltzmann equation, isotropic scattering, Fourier series in theta and phi.
    Returns resistivity/rho0 and conductivity/sigma0 tensors."""
    grid = 256
    w = beta * eps / 2
    k = np.arange(-k_max, k_max + 1)
    ghat = np.fft.fft(speed(2 * np.pi * np.arange(grid) / grid, eps)).real / grid
    diff = k[:, None] - k[None, :]
    G = ghat[diff % grid]
    GD = G * (1j * k)[None, :]
    Gp = 1j * diff * G
    unit = np.eye(k.size)
    R = np.zeros((k.size, k.size), complex)
    chain = {}
    for n in range(n_max, 1, -1):
        A = (1 / ql - 1j * n * w) * unit - 0.5 * (GD + (n + 1) * Gp) @ R
        R = np.linalg.solve(A, 0.5 * (GD - (n - 1) * Gp))
        if keep:
            chain[n] = R
    A = (1 / ql - 1j * w) * unit - 0.5 * (GD + 2 * Gp) @ R
    s = ghat[k % grid]
    src_p = np.stack([s / 2, s / 2j], axis=1)
    src_m = np.stack([s / 2, -s / 2j], axis=1)
    sol = np.linalg.solve(A, np.hstack([src_p, 0.5 * GD]))
    part_p, R_p = sol[:, :2], sol[:, 2:]
    part_m, R_m = part_p.conj()[::-1], R_p.conj()[::-1, ::-1]
    C = -0.5 * (GD + Gp)
    M0 = C @ (R_p + R_m)
    M0[k_max, k_max] += 1          # fixes the free additive constant
    h0 = np.linalg.solve(M0, -C @ (part_p + part_m))
    h_p, h_m = part_p + R_p @ h0, part_m + R_m @ h0
    sigma = (src_p.conj().T @ h_p + src_m.conj().T @ h_m).real / (ql / 2)
    rho = np.linalg.inv(sigma)
    if not keep:
        return rho, sigma
    modes = [h0[:, 1], h_p[:, 1]]
    for n in range(2, n_max + 1):
        modes.append(chain[n] @ modes[-1])
    return rho, sigma, np.array(modes), k


# ---------------- example: rough typical GaAs/AlGaAs values ----------------
density, mobility = 3e15, 50.0               # m^-2, m^2/(V s)
period, V0 = 300e-9, 1e-3 * const.e          # m, J
mass, temperature = 0.067 * const.m_e, 4.2   # kg, K
gap_rough = 1.5                              # eV, rough band gap
kF = np.sqrt(2 * np.pi * density)
vF = const.hbar * kF / mass
EF = 0.5 * mass * vF**2
eps = V0 / EF
tau = mobility * mass / const.e
mfp = vF * tau
ql = 2 * np.pi * mfp / period
Bc = 2 * np.pi * V0 / (period * const.e * vF)
print(f"density {density*1e-4:.2e} cm^-2, mobility {mobility*1e4:.2e} cm2/Vs")
print(f"period {period*1e9:.0f} nm, V0 {V0/const.e*1e3:.2f} meV, "
      f"mass {mass/const.m_e:.3f} m_e, T {temperature} K")
print(f"Fermi energy {EF/const.e*1e3:.3f} meV, eps = V0/EF = {eps:.4f}")
print(f"Fermi velocity {vF:.4e} m/s, k_F {kF*1e-9:.4f} nm^-1")
print(f"scattering time {tau*1e12:.2f} ps, mean free path {mfp*1e6:.3f} um")
print(f"q*l = {ql:.2f}")
print(f"Bc = {Bc*1e3:.2f} mT = {Bc*1e4:.1f} gauss")
print(f"B_star = {Bc*threshold_ratio(eps)*1e3:.2f} mT")
print(f"mobility*Bc = {mobility*Bc:.3f}")
print(f"cyclotron radius at Bc {mass*vF/(const.e*Bc)*1e9:.0f} nm")

# ---------------- threshold: formula, maximisation, real orbits ------------
fine = np.linspace(0, np.pi, 200001)
for e_test in (eps, 0.6):
    scan = np.max(np.sin(fine) / speed(fine, e_test))
    orbit = threshold_by_motion(e_test)
    formula = threshold_ratio(e_test)
    assert abs(scan - formula) < 1e-8
    assert abs(orbit - formula) < 2e-3      # bisection and angle grid
    print(f"eps {e_test:.4f}: B_star/Bc formula {formula:.5f}, orbits {orbit:.4f}")

# ---------------- phase-space share of channelled orbits -------------------
small = 1e-3
law = 4 * np.sqrt(2) / np.pi**2
assert abs(channel_share(small, 0) / np.sqrt(small) / law - 1) < 0.01
th, ph = np.meshgrid(2 * np.pi * (np.arange(60) + 0.5) / 60,
                     np.pi / 2 + 1.4 * ((np.arange(80) + 0.5) / 80 - 0.5))
share_motion = 2 * np.mean(channelled_by_motion(
    eps, 0.5, th.ravel(), ph.ravel())) * 1.4 / (2 * np.pi)
share_half = channel_share(eps, 0.5)
assert abs(share_motion / share_half - 1) < 0.06    # finite grid of starts
assert channel_share(eps, 1.01 * threshold_ratio(eps)) < 1e-6
print(f"channelled share at B=0: {channel_share(eps, 0):.4f}, "
      f"small-eps law {law*np.sqrt(eps):.4f}")
print(f"share at 0.5 Bc: formula {share_half:.4f}, orbits {share_motion:.4f}")

# ---------------- kinetic solver against the drift formula -----------------
e_weak, qR = 0.01, 7.0
rho_weak, _ = kinetic(e_weak, 2 / (qR * e_weak), ql, 60, 6)
drift = (ql * e_weak / 2)**2 * j0(qR)**2 / (1 - j0(qR)**2)
assert abs((rho_weak[0, 0] - 1) / drift - 1) < 0.05  # terms of order 1/c^2
print(f"drift test (eps {e_weak}, qR {qR}): solver {rho_weak[0,0]-1:.5f}, "
      f"formula {drift:.5f}")

# ---------------- magnetoresistance of the example -------------------------
N, K = 240, 32
betas = [0, 0.1, 0.2, 0.3, 0.4, 0.5, 0.6, 0.7, 0.8, 0.9, 1.0, 1.2, 1.5, 2.0]
excess = {}
print("B/Bc   B (mT)   channelled share   Delta rho_xx/rho_0")
for beta in betas:
    rho, _ = kinetic(eps, beta, ql, N, K)
    c = beta * eps / 2 * ql
    assert abs(rho[1, 1] - 1) < 1e-7
    assert abs(abs(rho[0, 1]) - c) < 1e-7 and abs(rho[0, 1] + rho[1, 0]) < 1e-7
    excess[beta] = rho[0, 0] - 1
    print(f"{beta:4.1f}  {beta*Bc*1e3:7.2f}   {channel_share(eps, beta):10.4f}"
          f"   {excess[beta]:14.4f}")
peak = max(excess, key=excess.get)
print(f"largest Delta rho_xx/rho_0 in table: {excess[peak]:.4f} at {peak} Bc")
assert excess[0.5] > excess[0] + 0.05
assert max(excess[b] for b in (1.2, 1.5, 2.0)) > 0.02
coarse = kinetic(eps, 0.5, ql, 160, 22)[0][0, 0] - 1
shift = excess[0.5] - coarse
assert abs(shift) < 0.05 * excess[0.5]
print(f"convergence at 0.5 Bc: shift from smaller basis {shift:.5f}")

# ---------------- which orbits raise sigma_yy at half the threshold --------
rho, sigma, modes, k = kinetic(eps, 0.5, ql, N, K, keep=True)
c = 0.25 * eps * ql
theta, edge = channel_edge(eps, 0.5)
phi = np.pi * (np.arange(1200) + 0.5) / 1200
waves = np.exp(1j * np.outer(theta, k)) @ modes.T
weights = np.exp(1j * np.outer(np.arange(N + 1), phi))
weights[1:] *= 2
response = (waves @ weights).real
inside = np.sin(phi)[None, :] > edge[:, None]
v_y = speed(theta, eps)[:, None] * np.sin(phi)[None, :]
persistence = np.mean(inside * v_y * response) / np.mean(inside) / ql
gain_channelled = 2 * np.mean(inside * (v_y * response / ql
                                       - np.sin(phi)**2 / (1 + c**2)))
gain_total = sigma[1, 1] - 1 / (1 + c**2)
assert persistence > 0.8 > 1 / (1 + c**2)
assert gain_total > 0 and gain_channelled > 0.5 * gain_total
print(f"at 0.5 Bc: omega_c*tau = {c:.3f}")
print(f"v_y memory/(vF^2 tau): channelled {persistence:.3f}, "
      f"no potential {1/(1+c**2):.3f}")
print(f"gain of sigma_yy/sigma_0: total {gain_total:.4f}, "
      f"from channelled starts {gain_channelled:.4f}")

# ---------------- size of what the classical model leaves out --------------
states = kF * period / 2
one_state = brentq(lambda b: states * channel_share(eps, b) - 1, 0.01, 0.99)
spacing = const.hbar * const.e * Bc / mass
thermal = const.k * temperature
print(f"quantum states per channel: {states*channel_share(eps, 0):.2f} at B=0, "
      f"{states*share_half:.2f} at 0.5 Bc")
print(f"one state per channel left at {one_state:.3f} Bc")
print(f"Landau spacing at Bc {spacing/const.e*1e3:.4f} meV, "
      f"EF/spacing {EF/spacing:.1f}")
print(f"kT {thermal/const.e*1e3:.3f} meV, spread of Bc of order kT/(2EF) "
      f"{100*thermal/(2*EF):.2f} %")
print(f"nonparabolicity EF/gap (rough gap {gap_rough} eV) "
      f"{100*EF/const.e/gap_rough:.2f} %")
print(f"small-angle scattering: mean channel stay at most about eps*tau = "
      f"{eps*tau*1e12:.2f} ps")
print("OK")
```

It prints:

```
density 3.00e+11 cm^-2, mobility 5.00e+05 cm2/Vs
period 300 nm, V0 1.00 meV, mass 0.067 m_e, T 4.2 K
Fermi energy 10.719 meV, eps = V0/EF = 0.0933
Fermi velocity 2.3723e+05 m/s, k_F 0.1373 nm^-1
scattering time 19.05 ps, mean free path 4.518 um
q*l = 94.63
Bc = 88.29 mT = 882.9 gauss
B_star = 88.38 mT
mobility*Bc = 4.414
cyclotron radius at Bc 1024 nm
eps 0.0933: B_star/Bc formula 1.00109, orbits 1.0011
eps 0.6000: B_star/Bc formula 1.05409, orbits 1.0543
channelled share at B=0: 0.1762, small-eps law 0.1751
share at 0.5 Bc: formula 0.0586, orbits 0.0585
drift test (eps 0.01, qR 7.0): solver 0.02226, formula 0.02216
B/Bc   B (mT)   channelled share   Delta rho_xx/rho_0
 0.0     0.00       0.1762           0.0203
 0.1     8.83       0.1416           0.1061
 0.2    17.66       0.1164           0.2769
 0.3    26.49       0.0948           0.4764
 0.4    35.31       0.0757           0.6559
 0.5    44.14       0.0586           0.8193
 0.6    52.97       0.0433           0.9097
 0.7    61.80       0.0296           0.8094
 0.8    70.63       0.0175           0.8761
 0.9    79.46       0.0073           0.5652
 1.0    88.29       0.0000           0.3654
 1.2   105.94       0.0000           0.2070
 1.5   132.43       0.0000           0.3723
 2.0   176.57       0.0000           1.0565
largest Delta rho_xx/rho_0 in table: 1.0565 at 2.0 Bc
convergence at 0.5 Bc: shift from smaller basis -0.01640
at 0.5 Bc: omega_c*tau = 2.207
v_y memory/(vF^2 tau): channelled 1.058, no potential 0.170
gain of sigma_yy/sigma_0: total 0.1016, from channelled starts 0.1044
quantum states per channel: 3.63 at B=0, 1.21 at 0.5 Bc
one state per channel left at 0.564 Bc
Landau spacing at Bc 0.1525 meV, EF/spacing 70.3
kT 0.362 meV, spread of Bc of order kT/(2EF) 1.69 %
nonparabolicity EF/gap (rough gap 1.5 eV) 0.71 %
small-angle scattering: mean channel stay at most about eps*tau = 1.78 ps
OK
```
